# Torsion-Independent Hyperconjugation Between a Methyl Group and an Empty Metal p Orbital: verification in Python

```python
"""
Result under test: three equivalent filled C-H bonds of a methyl group, coupled to
an empty metal p orbital by beta_k = beta0*cos(phi + 2*pi*k/3), give the second-order
energy -3*beta0**2/gap at every methyl torsion phi.
  phi    angle about the M-C axis between the p axis and the first C-H bond
  beta0  coupling of a C-H bond lying in the plane of the p axis and the M-C axis
  gap    energy of p minus energy of the degenerate (e) pair of C-H combinations
The program tests the model, its conditions, and a real molecule, CH3AlH2.
"""
import numpy as np
from scipy.linalg import eigh, null_space
from scipy import constants as const
from pyscf import gto, scf, lo

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
EV_TO_KJMOL = const.e * const.N_A / 1000
THIRDS = 2 * np.pi * np.arange(3) / 3

# ---- Origin of the cosine: matrix elements by three-dimensional quadrature ----
axis_points = np.arange(-6, 6.01, 0.25)
X, Y, Z = np.meshgrid(axis_points, axis_points, axis_points, indexing="ij")
p_function = X * np.exp(-0.3 * (X**2 + Y**2 + Z**2))
axial_operator = np.exp(-0.1 * (X**2 + Y**2)) * (1 + 0.2 * Z)
nonaxial_operator = axial_operator * (1 + 0.3 * (X**2 - Y**2))


def turned_bond(angle):
    """Lobe with one mirror plane, turned rigidly about the z axis."""
    x = np.cos(angle) * X + np.sin(angle) * Y
    y = -np.sin(angle) * X + np.cos(angle) * Y
    return np.exp(-0.6 * (x - 1)**2 - 0.9 * y**2 - 0.5 * (Z - 2 - 0.3 * x)**2)


test_angles = np.radians([0, 25, 50, 75, 110, 160])
deviations = []
for operator in (axial_operator, nonaxial_operator):
    element = np.array([np.sum(p_function * operator * turned_bond(a))
                        for a in test_angles])
    deviations.append(np.max(np.abs(element / element[0] - np.cos(test_angles))))
assert deviations[0] < 1e-6       # axial operator: pure cosine
assert deviations[1] > 1e-3       # non-axial operator: cosine fails


# ---- Four-orbital model by diagonalization ----
def exact_stabilisation(couplings, p_energy, bond_bond=0.0):
    """Energy change of six electrons when the p orbital is coupled (bonds at 0)."""
    h = np.zeros((4, 4))
    h[:3, :3] = bond_bond * (np.ones((3, 3)) - np.eye(3))
    h[3, 3] = p_energy
    bare = np.linalg.eigvalsh(h)[:3].sum()
    h[3, :3] = h[:3, 3] = couplings
    return 2 * (np.linalg.eigvalsh(h)[:3].sum() - bare)


torsion_grid = np.radians(np.arange(0, 120, 7))
for bond_bond in (0.0, -0.8):
    model_gap = 10.0 + bond_bond  # e pair lies at -bond_bond
    for strength in (0.05, 2.0):
        exact = np.array([exact_stabilisation(strength * np.cos(t + THIRDS), 10.0,
                                              bond_bond) for t in torsion_grid])
        closed = model_gap - np.sqrt(model_gap**2 + 6 * strength**2)
        assert np.ptp(exact) < 1e-11
        assert np.allclose(exact, closed, rtol=1e-8, atol=1e-11)
        if strength < 0.1:        # second order holds up to relative (beta0/gap)**2
            assert np.allclose(exact, -3 * strength**2 / model_gap, rtol=1e-4)

# One bond of different strength: twofold barrier
unequal = np.array([0.06, 0.05, 0.05])
end_energies = [exact_stabilisation(unequal * np.cos(t + THIRDS), 10.0)
                for t in (0, np.pi / 2)]
unequal_barrier = 2 * (unequal[0]**2 - unequal[1]**2) / 10.0
assert np.isclose(end_energies[1] - end_energies[0], unequal_barrier, rtol=1e-3)


# ---- Which harmonics of the coupling survive the sum over three bonds ----
def summed_square_harmonics(amplitudes):
    phi = 2 * np.pi * np.arange(48) / 48
    total = sum(sum(b * np.cos(m * (phi + s)) for m, b in amplitudes.items())**2
                for s in THIRDS)
    return 2 * np.fft.rfft(total).real / 48


b1, b2, b3, b5 = 1.0, 0.07, 0.1, 0.04
odd = summed_square_harmonics({1: b1, 3: b3, 5: b5})
assert np.max(np.abs(odd[1:6])) < 1e-12
assert np.isclose(odd[6], 3 * b1 * b5 + 1.5 * b3**2)
even = summed_square_harmonics({1: b1, 2: b2})
assert np.isclose(even[3], 3 * b1 * b2)
assert np.max(np.abs(np.delete(even, [0, 3]))) < 1e-12

# ---- Real molecule: CH3AlH2, RHF/def2-SVP, rigid methyl rotation ----
AL_C, AL_H, C_H = 1.96, 1.58, 1.09           # angstrom, chosen round values
ALCH_ANGLE, CALH_ANGLE, BEND = 111.0, 120.0, 10.0   # degrees
N_CORE, N_OCC = 6, 12


def run_molecule(torsion_deg, bend_deg=0.0):
    """p axis = x, Al-C axis = z; bend moves both Al-H bonds out of the yz plane."""
    atoms = [("Al", (0, 0, 0)), ("C", (0, 0, AL_C))]
    a, c, bend = np.radians([ALCH_ANGLE, CALH_ANGLE, bend_deg])
    for theta in np.radians(torsion_deg) + THIRDS:
        atoms.append(("H", (C_H * np.sin(a) * np.cos(theta),
                            C_H * np.sin(a) * np.sin(theta),
                            AL_C - C_H * np.cos(a))))
    for side in (1, -1):
        atoms.append(("H", (AL_H * np.sin(bend),
                            side * AL_H * np.sin(c) * np.cos(bend),
                            AL_H * np.cos(c) * np.cos(bend))))
    mol = gto.M(atom=atoms, basis="def2-svp", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return atoms, mol, mf


def analyse_bonds(atoms, mol, mf):
    """Couplings of bond orbitals to the empty Al 3p orbital, energies in eV."""
    iao = lo.iao.iao(mol, mf.mo_coeff[:, :N_OCC])
    iao = lo.vec_lowdin(iao, mf.get_ovlp())
    labels = gto.M(atom=atoms, basis="minao", verbose=0).ao_labels()
    assert len(labels) == iao.shape[1]

    def find(text):
        return [i for i, label in enumerate(labels) if text in label]

    energies, vectors = eigh(iao.T @ mf.get_fock() @ iao * HARTREE_EV)
    valence = vectors[:, N_CORE:]             # core orbitals projected out
    fock = np.diag(energies[N_CORE:])
    p_orbital = valence[find("Al 3px")[0]]
    p_orbital = p_orbital / np.linalg.norm(p_orbital)
    rest = null_space(p_orbital[None, :])     # valence space without p
    rest_energies, rest_vectors = eigh(rest.T @ fock @ rest)
    n_val = N_OCC - N_CORE
    occupied = rest @ rest_vectors[:, :n_val]
    # Bond orbitals: orthonormal set in the occupied space closest to these seeds
    seeds = valence[find("H 1s") + find("C 2pz")].T
    u, _, vt = np.linalg.svd(occupied.T @ seeds)
    bonds = occupied @ u @ vt
    beta = bonds.T @ fock @ p_orbital
    e_orbital = bonds[:, :3] @ beta[:3] / np.linalg.norm(beta[:3])
    p_energy = p_orbital @ fock @ p_orbital
    e_energy = e_orbital @ fock @ e_orbital
    site = np.diag(bonds[:, :3].T @ fock @ bonds[:, :3])
    deletion = 2 * (energies[N_CORE:N_OCC].sum() - rest_energies[:n_val].sum())
    return dict(beta=beta[:3], other=np.max(np.abs(beta[3:])), p=p_energy,
                e=e_energy, gap=p_energy - e_energy, site_spread=np.ptp(site),
                deletion=deletion)


torsions = [0, 10, 20, 30]                    # covers a sixfold-periodic curve
total_energy, results = [], []
for torsion in torsions:
    molecule = run_molecule(torsion)
    total_energy.append(molecule[2].e_tot * HARTREE_EV)
    results.append(analyse_bonds(*molecule))
beta_table = np.array([r["beta"] for r in results])
gaps = np.array([r["gap"] for r in results])
deletions = np.array([r["deletion"] for r in results])
cosines = np.cos(np.radians(torsions)[:, None] + THIRDS)
beta0 = np.sum(beta_table * cosines) / np.sum(cosines**2)
cosine_error = np.max(np.abs(beta_table - beta0 * cosines)) / abs(beta0)
shares = -2 * beta_table**2 / gaps[:, None]
sums = shares.sum(axis=1)
gap = gaps.mean()
second_order = -3 * beta0**2 / gap
two_level = gap - np.sqrt(gap**2 + 6 * beta0**2)
assert cosine_error < 0.10                    # AlH2 is not axially symmetric
assert np.ptp(sums) < 0.05 * abs(sums.mean())
assert np.ptp(shares[:, 0]) > 0.15 * np.max(np.abs(shares[:, 0]))
assert np.ptp(deletions) < 0.05 * abs(deletions.mean())
# The two-level model leaves out p mixing with empty antibonding orbitals
assert abs(two_level / deletions.mean() - 1) < 0.20

# Sizes of neglected effects
thermal = const.k * 300 / const.e
planar_variation = np.ptp(total_energy)
bent = [run_molecule(t, BEND)[2].e_tot * HARTREE_EV for t in (0, 60)]
bent_variation = abs(bent[1] - bent[0])
mismatch = 0.05
mismatch_barrier = 2 * mismatch * beta0**2 / gap
assert planar_variation < thermal
assert bent_variation > planar_variation

print("CH3AlH2, RHF/def2-SVP, rigid methyl rotation")
print(f"Al-C, Al-H, C-H lengths: {AL_C}, {AL_H}, {C_H} angstrom")
print(f"Al-C-H and C-Al-H angles: {ALCH_ANGLE}, {CALH_ANGLE} degrees")
print(f"quadrature, cosine error, axial operator: {deviations[0]:.1e}")
print(f"quadrature, cosine error, non-axial operator: {deviations[1]:.3f}")
for torsion, b, s, total, d in zip(torsions, beta_table, shares, sums, deletions):
    print(f"torsion {torsion} deg: couplings {np.round(b, 3)} eV")
    print(f"  second-order shares {np.round(s, 4)} eV, sum {total:.4f} eV")
    print(f"  one-electron deletion energy {d:.4f} eV")
print(f"fitted beta0: {beta0:.3f} eV")
print(f"largest departure from cosine / |beta0|: {100 * cosine_error:.2f} %")
print(f"p orbital energy, torsion 0: {results[0]['p']:.2f} eV")
print(f"e combination energy, torsion 0: {results[0]['e']:.2f} eV")
print(f"mean gap: {gap:.2f} eV")
print(f"|beta0|/gap: {abs(beta0) / gap:.3f}")
print(f"second-order energy -3 beta0^2/gap: {second_order:.4f} eV")
print(f"  the same: {second_order * EV_TO_KJMOL:.1f} kJ/mol")
print(f"two-level energy, all orders: {two_level:.4f} eV")
print(f"mean deletion energy: {deletions.mean():.4f} eV")
print(f"variation of second-order sum: {1000 * np.ptp(sums):.2f} meV")
print(f"variation of deletion energy: {1000 * np.ptp(deletions):.2f} meV")
print(f"largest spread of C-H bond energies: "
      f"{max(r['site_spread'] for r in results):.3f} eV")
print(f"largest coupling of other bonds to p: "
      f"{max(r['other'] for r in results):.3f} eV")
print(f"total RHF variation, planar AlH2: {1000 * planar_variation:.3f} meV")
print(f"total RHF variation, AlH2 bent {BEND:.0f} deg: {1000 * bent_variation:.2f} meV")
print(f"barrier if one bond's squared coupling strength differs by {100 * mismatch:.0f} %: "
      f"{1000 * mismatch_barrier:.2f} meV")
print(f"kT at 300 K: {1000 * thermal:.2f} meV")
print("every check passed")
```

Output:

```
CH3AlH2, RHF/def2-SVP, rigid methyl rotation
Al-C, Al-H, C-H lengths: 1.96, 1.58, 1.09 angstrom
Al-C-H and C-Al-H angles: 111.0, 120.0 degrees
quadrature, cosine error, axial operator: 3.4e-15
quadrature, cosine error, non-axial operator: 0.091
torsion 0 deg: couplings [-1.628  0.814  0.814] eV
  second-order shares [-0.3284 -0.082  -0.082 ] eV, sum -0.4925 eV
  one-electron deletion energy -0.4863 eV
torsion 10 deg: couplings [-1.603  1.046  0.556] eV
  second-order shares [-0.3185 -0.1356 -0.0384] eV, sum -0.4925 eV
  one-electron deletion energy -0.4863 eV
torsion 20 deg: couplings [-1.53   1.247  0.283] eV
  second-order shares [-0.29   -0.1926 -0.0099] eV, sum -0.4925 eV
  one-electron deletion energy -0.4863 eV
torsion 30 deg: couplings [-1.41  1.41 -0.  ] eV
  second-order shares [-0.2462 -0.2462 -0.    ] eV, sum -0.4925 eV
  one-electron deletion energy -0.4863 eV
fitted beta0: -1.628 eV
largest departure from cosine / |beta0|: 0.02 %
p orbital energy, torsion 0: 1.58 eV
e combination energy, torsion 0: -14.56 eV
mean gap: 16.14 eV
|beta0|/gap: 0.101
second-order energy -3 beta0^2/gap: -0.4925 eV
  the same: -47.5 kJ/mol
two-level energy, all orders: -0.4852 eV
mean deletion energy: -0.4863 eV
variation of second-order sum: 0.01 meV
variation of deletion energy: 0.01 meV
largest spread of C-H bond energies: 0.046 eV
largest coupling of other bonds to p: 0.006 eV
total RHF variation, planar AlH2: 0.006 meV
total RHF variation, AlH2 bent 10 deg: 9.41 meV
barrier if one bond's squared coupling strength differs by 5 %: 16.42 meV
kT at 300 K: 25.85 meV
every check passed
```
